# Polarisation self-energy of an added electron in a dielectric sphere: verification in Python

```python
"""Polarisation self-energy of one electron added to a dielectric sphere.

Result under test (atomic units, Gaussian electrostatics, x = r/R):
  Sigma(r) = (1/eps_out - 1/eps_in)/(2R) + beta/(eps_in R) * F(x,a)
  beta = (eps_in-eps_out)/(eps_in+eps_out), a = eps_out/(eps_in+eps_out)
  F = (1/2) sum_{l>=1} (l+1)/(l+a) x^(2l)
The mean of F over the hard-wall ground state is C(a); C(0) is about 0.47.
R is the radius; eps_in and eps_out are the inner and outer permittivities.
Energies are relative to the band edge of the infinite inner material.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ellipkm1, exp1, hyp2f1, sici

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
FIELD = const.physical_constants["atomic unit of electric field"][0] / 1e8


def unit_gauss(n):
    """Gauss-Legendre nodes and weights on the interval 0..1."""
    t, w = np.polynomial.legendre.leggauss(n)
    return (t + 1) / 2, w / 2


X, W = unit_gauss(400)
BOX = 2 * np.sin(np.pi * X) ** 2


def contrast(e_in, e_out):
    return (e_in - e_out) / (e_in + e_out), e_out / (e_in + e_out)


def multipole_f(x, a):
    """Resummed dimensionless multipole self-energy F."""
    z = np.asarray(x) ** 2
    tail = z / (1 + a) * hyp2f1(1, 1 + a, 2 + a, z)
    return 0.5 * (z / (1 - z) + (1 - a) * tail)


def coefficient(a):
    return np.sum(W * BOX * multipole_f(X, a))


def parts(e_in, e_out, radius):
    """Monopole and box-averaged multipole energies in hartree."""
    beta, a = contrast(e_in, e_out)
    mono = (1 / e_out - 1 / e_in) / (2 * radius)
    return mono, coefficient(a) * beta / (e_in * radius)


def boundary_energy(e_in, e_out, positions, n=400):
    """Self-energy for R=1 from the induced surface charge, no multipoles."""
    u, w = np.polynomial.legendre.leggauss(n)
    theta = np.arccos(u)
    minus = 4 * np.sin((theta[:, None] - theta[None, :]) / 2) ** 2
    plus = 4 * np.sin((theta[:, None] + theta[None, :]) / 2) ** 2
    np.fill_diagonal(minus, 1.0)
    ratio = np.minimum(minus / plus, 1.0)
    kernel = 4 / np.sqrt(plus) * ellipkm1(ratio)
    np.fill_diagonal(kernel, 0.0)
    layer = kernel * w[None, :]
    # A uniform unit charge density has surface potential 4 pi.
    np.fill_diagonal(layer, 4 * np.pi - layer.sum(axis=1))
    beta = (e_in - e_out) / (e_in + e_out)
    pos = np.asarray(positions)[None, :]
    dist = np.sqrt(1 + pos**2 - 2 * pos * u[:, None])
    normal_field = (1 - pos * u[:, None]) / (e_in * dist**3)
    matrix = np.eye(n) - beta / (4 * np.pi) * layer
    sigma = np.linalg.solve(matrix, beta / (2 * np.pi) * normal_field)
    return np.pi * np.sum(w[:, None] * sigma / dist, axis=0)


def anisotropic_state(m_t, m_l, parity, a, order=5):
    """Variational lowest state for R=1: energy and mean of F."""
    r, wr = unit_gauss(60)
    c, wc = unit_gauss(30)
    r2, c2 = np.meshgrid(r, c, indexing="ij")
    weight = (np.outer(wr * r**2, wc)).ravel()
    rr, cc = r2.ravel(), c2.ravel()
    s, z = rr**2, rr * cc
    rho = rr * np.sqrt(1 - cc**2)
    f, f_rho, f_z = [], [], []
    for i in range(order + 1):
        g = (1 - s) * s**i
        dg = -s**i
        if i > 0:
            dg = dg + i * (1 - s) * s ** (i - 1)
        for j in range(order + 1 - i):
            m = 2 * j + parity
            f.append(g * z**m)
            f_rho.append(2 * rho * dg * z**m)
            dz = 2 * z ** (m + 1) * dg
            if m > 0:
                dz = dz + m * z ** (m - 1) * g
            f_z.append(dz)
    f, f_rho, f_z = np.array(f), np.array(f_rho), np.array(f_z)
    scale = 1 / np.sqrt(np.sum(weight * f**2, axis=1))[:, None]
    f, f_rho, f_z = f * scale, f_rho * scale, f_z * scale
    overlap = (f * weight) @ f.T
    kinetic = 0.5 * ((f_rho * weight) @ f_rho.T / m_t
                     + (f_z * weight) @ f_z.T / m_l)
    energy, vec = eigh(kinetic, overlap)
    density = weight * (vec[:, 0] @ f) ** 2
    mean_f = np.sum(density * multipole_f(rr, a)) / density.sum()
    return energy[0], mean_f


def finite_barrier(radius, m_in, barrier, a, cut):
    """Confinement energy, outside probability, capped mean of F inside,
    and capped mean of 1/distance outside; outer mass is one."""
    def decay(k):
        return np.sqrt(2 * (barrier - k**2 / (2 * m_in)))

    def mismatch(k):
        sn, cs = np.sin(k * radius), np.cos(k * radius)
        return ((k * cs - sn / radius) / m_in
                + sn * (decay(k) + 1 / radius))

    k = brentq(mismatch, np.pi / (2 * radius), np.pi / radius, xtol=1e-14)
    kap, edge = decay(k), np.sin(k * radius) ** 2
    inside = radius / 2 - np.sin(2 * k * radius) / (4 * k)
    outside = edge / (2 * kap)
    norm = inside + outside
    capped = multipole_f(np.minimum(X, 1 - cut / radius), a)
    mean_in = radius * np.sum(W * np.sin(k * radius * X) ** 2 * capped) / norm
    q = 2 * kap * cut
    mean_inv = edge * ((1 - np.exp(-q)) / q + exp1(q)) / norm
    return k**2 / (2 * m_in), outside / norm, mean_in, mean_inv


# ---- Tests of the electrostatics --------------------------------------
pts, wts = unit_gauss(8)
probe = np.array([0.0, 0.3, 0.6, 0.85])
worst_local, worst_mean = 0.0, 0.0
for e_in, e_out in [(11.7, 1.0), (2.0, 6.0)]:
    beta, a = contrast(e_in, e_out)
    mono = (1 / e_out - 1 / e_in) / 2
    numeric = boundary_energy(e_in, e_out, np.concatenate([probe, pts]))
    formula = mono + beta / e_in * multipole_f(probe, a)
    err = np.max(np.abs(numeric[:4] / formula - 1))
    worst_local = max(worst_local, err)
    mean = np.sum(wts * 2 * np.sin(np.pi * pts) ** 2 * numeric[4:])
    err = abs(mean / sum(parts(e_in, e_out, 1.0)) - 1)
    worst_mean = max(worst_mean, err)
    # Field energy of a central charge, relative to the infinite medium.
    field_energy = quad(lambda r: (1 / r**2) ** 2 / (8 * np.pi)
                        * (1 / e_out - 1 / e_in) * 4 * np.pi * r**2,
                        1, np.inf)[0]
    assert abs(field_energy - mono) < 1e-8
# Tolerances allow for the logarithmic kernel on a finite surface grid.
assert worst_local < 1e-3
assert worst_mean < 1e-3

# ---- Tests of resummation, wall limit and averages --------------------
ell = np.arange(1, 4001)
for a in (0.0, 0.08, 0.5, 1.0):
    for x in (0.5, 0.9, 0.99):
        series = 0.5 * np.sum((ell + 1) / (ell + a) * x ** (2.0 * ell))
        assert abs(series / multipole_f(x, a) - 1) < 1e-8
near = 1e-4
assert abs(multipole_f(1 - near, 0.08) * 4 * near - 1) < 5e-3

si, ci = sici(4 * np.pi)
cin = np.euler_gamma + np.log(4 * np.pi) - ci
c_zero = 0.5 * (cin / 2 + 1 - 2 * np.log(2) - si / (2 * np.pi))
c_one = 0.5 * (cin / 2 - 1)
assert abs(coefficient(0.0) - c_zero) < 1e-7
assert abs(coefficient(1.0) - c_one) < 1e-7
assert abs(c_zero - 0.47) < 0.005
scan = [coefficient(a) for a in np.linspace(0, 1, 21)]
assert np.all(np.diff(scan) < 0)
x2_mean = np.sum(W * BOX * X**2)
assert abs(x2_mean - (1 / 3 - 1 / (2 * np.pi**2))) < 1e-10

# ---- Silicon nanocrystal: rough typical input parameters --------------
radius_nm, eps_in, eps_out = 2.0, 11.7, 1.0
mass_t, mass_l, affinity = 0.19, 0.92, 4.0
cut_nm, temperature = 0.1, 300.0
radius = radius_nm / BOHR_NM
cut = cut_nm / BOHR_NM
beta, a = contrast(eps_in, eps_out)
mono, multi = parts(eps_in, eps_out, radius)
total = mono + multi
multi_limit = c_zero * beta / (eps_in * radius)
mass = 3 / (2 / mass_t + 1 / mass_l)

# Independent three-dimensional solver in its isotropic limit.
p_root = brentq(lambda q: np.sin(q) - q * np.cos(q), 4, 5)
e_iso, c_iso = anisotropic_state(1.0, 1.0, 0, a)
e_odd, _ = anisotropic_state(1.0, 1.0, 1, a)
assert abs(e_iso / (np.pi**2 / 2) - 1) < 1e-5
assert abs(e_odd / (p_root**2 / 2) - 1) < 1e-5
assert abs(c_iso / coefficient(a) - 1) < 1e-4

# Anisotropic mass and thermal excitation within one valley.
e_even, c_aniso = anisotropic_state(mass_t, mass_l, 0, a)
e_low, c_low = anisotropic_state(mass_t, mass_l, 0, a, order=4)
assert abs(e_low / e_even - 1) < 1e-3
assert abs(c_low / c_aniso - 1) < 3e-3
e_excited, _ = anisotropic_state(mass_t, mass_l, 1, a)
gap = (e_excited - e_even) / radius**2 * HARTREE
kt = const.k * temperature / const.e
multi_aniso = c_aniso * beta / (eps_in * radius)

# Relaxation of the orbital in the multipole potential.
def relaxed_energy(size):
    n = np.arange(1, size + 1)
    basis = np.sqrt(2) * np.sin(np.pi * n[:, None] * X[None, :])
    pot = beta / (eps_in * radius) * multipole_f(X, a)
    ham = (basis * (W * pot)) @ basis.T
    ham += np.diag((n * np.pi / radius) ** 2 / (2 * mass))
    return np.linalg.eigvalsh(ham)[0]


confinement = np.pi**2 / (2 * mass * radius**2)
relax = relaxed_energy(40) - confinement - multi
assert abs(relaxed_energy(40) - relaxed_energy(20)) * HARTREE < 1e-5

# Hard-wall limit of the finite barrier. The density inside changes in first
# order in the penetration depth, so the mean of F departs as barrier**(-1/2).
_, _, c_mid, _ = finite_barrier(radius, mass, 1e5, a, 1e-3)
e_high, p_high, c_high, _ = finite_barrier(radius, mass, 1e7, a, 1e-3)
depart_mid = c_mid / coefficient(a) - 1
depart_high = c_high / coefficient(a) - 1
assert abs(depart_high) < 1e-3
assert abs(depart_mid / depart_high - 10) < 0.5
assert abs(e_high / confinement - 1) < 1e-2 and p_high < 1e-6
barrier = affinity / HARTREE - mono
e_fin, p_out, c_fin, inv_out = finite_barrier(radius, mass, barrier, a, cut)
multi_fin = c_fin * beta / (eps_in * radius)
image_out = -beta / (4 * eps_out) * inv_out

# ---- Output ------------------------------------------------------------
print(f"Boundary-integral check, local: max rel. error {worst_local:.1e}")
print(f"Boundary-integral check, mean: max rel. error {worst_mean:.1e}")
print(f"Mean of F, rel. departure at 1e5 hartree: {depart_mid:.2e}")
print(f"Mean of F, rel. departure at 1e7 hartree: {depart_high:.2e}")
print(f"Cin(4 pi) = {cin:.6f}, Si(4 pi) = {si:.6f}")
print(f"High-contrast coefficient C(0) = {c_zero:.6f}")
print(f"Opposite limit C(1) = {c_one:.6f}")
print(f"Box mean of (r/R)^2 = {x2_mean:.6f}")
for order in (1, 2, 3):
    term = 0.5 * (order + 1) / order * np.sum(W * BOX * X ** (2 * order))
    print(f"Part of C(0) from l={order}: {term:.4f}")
for ratio in (100, 11.7, 3, 1):
    value = coefficient(1 / (1 + ratio))
    print(f"C for eps_in/eps_out={ratio:g}: {value:.4f}")
print("Silicon nanocrystal, rough typical parameters:")
print(f"Radius = {radius_nm:.1f} nm")
print(f"eps_in = {eps_in:.1f}, eps_out = {eps_out:.1f}")
print(f"Masses: transverse {mass_t:.2f}, longitudinal {mass_l:.2f} m_e")
print(f"Isotropic mean mass = {mass:.3f} m_e")
print(f"e^2/R = {HARTREE / radius:.4f} eV")
print(f"beta = {beta:.4f}, a = {a:.4f}, C(a) = {coefficient(a):.4f}")
print(f"Monopole energy = {mono * HARTREE:.4f} eV")
print(f"Multipole energy = {multi * HARTREE:.4f} eV")
print(f"Total self-energy = {total * HARTREE:.4f} eV")
print(f"Multipole energy with C(0) = {multi_limit * HARTREE:.4f} eV")
for x in (0.0, 0.5, 0.9):
    local = beta / (eps_in * radius) * multipole_f(x, a) * HARTREE
    print(f"Local multipole energy at r/R={x:.1f}: {local:.4f} eV")
host = 3.9
h_mono, h_multi = parts(eps_in, host, radius)
print(f"Silica-like host, rough eps_out = {host:.1f}:")
print(f"  monopole {h_mono * HARTREE:.4f} eV")
print(f"  multipole {h_multi * HARTREE:.4f} eV")
print(f"  total {(h_mono + h_multi) * HARTREE:.4f} eV")
print("Neglected effects, eps_out = 1:")
print(f"Hard-wall confinement energy = {confinement * HARTREE:.4f} eV")
print(f"Orbital relaxation = {relax * HARTREE:.6f} eV")
print(f"Multipole, anisotropic mass = {multi_aniso * HARTREE:.4f} eV")
print(f"First odd excitation in valley = {gap:.4f} eV")
print(f"kT at {temperature:.0f} K = {kt:.4f} eV")
print(f"Boltzmann factor of that excitation = {np.exp(-gap / kt):.2e}")
print(f"Rough electron affinity = {affinity:.1f} eV")
print(f"Barrier less monopole energy = {barrier * HARTREE:.3f} eV")
print(f"Finite-barrier confinement energy = {e_fin * HARTREE:.4f} eV")
print(f"Probability outside = {100 * p_out:.2f} percent")
print(f"Image cap distance = {cut_nm:.1f} nm")
print(f"Capped inner multipole energy = {multi_fin * HARTREE:.4f} eV")
print(f"Capped outer planar image = {image_out * HARTREE:.4f} eV")
larger = sum(parts(eps_in, eps_out, radius + cut)) * HARTREE
print(f"Total if R is {cut_nm:.1f} nm larger = {larger:.4f} eV")
reduced = 10.0
lower_eps = sum(parts(reduced, eps_out, radius)) * HARTREE
print(f"Total if eps_in is {reduced:.1f} = {lower_eps:.4f} eV")
surface_field = FIELD / (eps_out * radius**2)
print(f"Field just outside, central charge = {surface_field:.3f} MV/cm")
print("verified")
```

Printed output:

```
Boundary-integral check, local: max rel. error 1.9e-08
Boundary-integral check, mean: max rel. error 2.2e-06
Mean of F, rel. departure at 1e5 hartree: 1.07e-03
Mean of F, rel. departure at 1e7 hartree: 1.07e-04
Cin(4 pi) = 3.114357, Si(4 pi) = 1.492161
High-contrast coefficient C(0) = 0.466700
Opposite limit C(1) = 0.278589
Box mean of (r/R)^2 = 0.282673
Part of C(0) from l=1: 0.2827
Part of C(0) from l=2: 0.0856
Part of C(0) from l=3: 0.0374
C for eps_in/eps_out=100: 0.4633
C for eps_in/eps_out=11.7: 0.4410
C for eps_in/eps_out=3: 0.3952
C for eps_in/eps_out=1: 0.3452
Silicon nanocrystal, rough typical parameters:
Radius = 2.0 nm
eps_in = 11.7, eps_out = 1.0
Masses: transverse 0.19, longitudinal 0.92 m_e
Isotropic mean mass = 0.258 m_e
e^2/R = 0.7200 eV
beta = 0.8425, a = 0.0787, C(a) = 0.4410
Monopole energy = 0.3292 eV
Multipole energy = 0.0229 eV
Total self-energy = 0.3521 eV
Multipole energy with C(0) = 0.0242 eV
Local multipole energy at r/R=0.0: 0.0000 eV
Local multipole energy at r/R=0.5: 0.0150 eV
Local multipole energy at r/R=0.9: 0.1482 eV
Silica-like host, rough eps_out = 3.9:
  monopole 0.0615 eV
  multipole 0.0122 eV
  total 0.0737 eV
Neglected effects, eps_out = 1:
Hard-wall confinement energy = 0.3639 eV
Orbital relaxation = -0.000442 eV
Multipole, anisotropic mass = 0.0213 eV
First odd excitation in valley = 0.1524 eV
kT at 300 K = 0.0259 eV
Boltzmann factor of that excitation = 2.75e-03
Rough electron affinity = 4.0 eV
Barrier less monopole energy = 3.671 eV
Finite-barrier confinement energy = 0.2464 eV
Probability outside = 1.24 percent
Image cap distance = 0.1 nm
Capped inner multipole energy = 0.0457 eV
Capped outer planar image = -0.0359 eV
Total if R is 0.1 nm larger = 0.3353 eV
Total if eps_in is 10.0 = 0.3498 eV
Field just outside, central charge = 3.600 MV/cm
verified
```
